# The fourth-power area law for collisionless capacitive sheath voltages: verification in Python

```python
"""
Result under test: two collisionless capacitive sheaths with equal edge ion
density and equal sinusoidal rf current have mean voltages in the ratio
V1/V2 = (A2/A1)**4 in the high-voltage limit.
Symbols: A electrode area, J = I/A current density amplitude, n edge density,
T electron temperature in volts, u_B Bohm speed, s sheath thickness,
H = J^2/(pi eps0 omega^2 n e T), L = J/(e omega n).
Child law:       e n u_B = K eps0 sqrt(2e/M) V^1.5 / s^2
Capacitive law:  J = c omega eps0 V / s
The numerical side averages the instantaneous field over time by explicit sums
and marches ion momentum and Poisson equations through space.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline

e, eps0, m_e = const.e, const.epsilon_0, const.m_e
M = 39.948 * const.atomic_mass
frequency = 13.56e6
omega = 2 * np.pi * frequency
T = 3.0                       # V
n_edge = 1.0e16               # m^-3
area1, area2 = 300e-4, 450e-4  # m^2
current = 2.5                 # A, amplitude
pressure_mtorr = 1.0
gas_temperature = 300.0       # K
cross_section = 1.0e-18       # m^2, rough ion-neutral value
u_B = np.sqrt(e * T / M)

# Time averages of the instantaneous field at a point behind which the
# ion charge q (unit J/omega) lies; the electrons cover the charge Q(t).
samples = 20000
theta = (np.arange(samples) + 0.5) * np.pi / samples
covered = 1 - np.cos(theta)
q_grid = 2.5 * np.linspace(0, 1, 801) ** 2
field_table = np.zeros((len(q_grid), 2))
for k, q_value in enumerate(q_grid):
    field = np.maximum(q_value - covered, 0)
    field_table[k] = field.mean(), 2 * np.mean(field * np.cos(theta))
field_average = CubicSpline(q_grid, field_table)


def march_sheath(J, n, mean_free_path=np.inf):
    """Integrate from the plasma edge until all swept charge is passed."""
    length = J / (e * omega * n)
    field_unit = J / (eps0 * omega)
    push = e * field_unit * length / (M * u_B ** 2)
    drag = 0.5 * np.pi * length / mean_free_path

    def slope(x, y):
        q, w = y[0], y[1]
        mean_field, fundamental = field_average(min(max(q, 0.0), 2.5))
        return [1 / w, push * mean_field / w - drag * w,
                mean_field, fundamental, q]

    def electrode(x, y):
        return y[0] - 2.0
    electrode.terminal = True
    run = solve_ivp(slope, (0, 1e9), [0, 1, 0, 0, 0], method="DOP853",
                    events=electrode, rtol=1e-8, atol=1e-10)
    assert len(run.t_events[0]) == 1
    end = run.y_events[0][0]
    volt = field_unit * length
    return {"s": run.t_events[0][0] * length, "speed": end[1],
            "mean": end[2] * volt, "fundamental": end[3] * volt,
            "peak": end[4] * volt}


def derived_sheath(J, n):
    H = J ** 2 / (np.pi * eps0 * omega ** 2 * n * e * T)
    L = J / (e * omega * n)
    return {"H": H, "L": L, "s": L * (2 + 5 * np.pi * H / 12),
            "speed": 1 + 3 * np.pi * H / 4,
            "mean": T * (3 * np.pi * H / 4 + 9 * np.pi ** 2 * H ** 2 / 32),
            "peak": np.pi * H * T * (2 + 125 * np.pi * H / 192)}


J1, J2 = current / area1, current / area2
r = area2 / area1
marched = [march_sheath(J, n_edge) for J in (J1, J2)]
derived = [derived_sheath(J, n_edge) for J in (J1, J2)]

# Finite-voltage formulas against the spatial march.
for numeric, formula in zip(marched, derived):
    for key in ("s", "speed", "mean", "peak"):
        assert abs(numeric[key] / formula[key] - 1) < 1e-5, key

ratio = marched[0]["mean"] / marched[1]["mean"]
H1, H2 = derived[0]["H"], derived[1]["H"]
ratio_formula = (r ** 2 * (1 + 3 * np.pi * H1 / 8)
                 / (1 + 3 * np.pi * H2 / 8))
assert abs(ratio / ratio_formula - 1) < 2e-5
assert ratio < r ** 4

# High-voltage limit: remaining corrections are of order 1/H, below 1e-3.
boost = 30.0
high1 = march_sheath(boost * J1, n_edge)
high2 = march_sheath(boost * J2, n_edge)
for key in ("mean", "peak", "fundamental"):
    assert abs(high1[key] / high2[key] / r ** 4 - 1) < 1e-3, key
high_exponent = np.log(high1["mean"] / high2["mean"]) / np.log(r)
child_K = (e * n_edge * u_B * high1["s"] ** 2
           / (eps0 * np.sqrt(2 * e / M) * high1["mean"] ** 1.5))
capacitive_c = boost * J1 * high1["s"] / (omega * eps0 * high1["mean"])
assert abs(child_K / (200 / 243) - 1) < 1e-3
assert abs(capacitive_c / (40 / 27) - 1) < 1e-3
limit_voltage = (9 / 32 * (boost * J1) ** 4
                 / (eps0 ** 2 * omega ** 4 * n_edge ** 2 * e ** 2 * T))
assert abs(high1["mean"] / limit_voltage - 1) < 1e-3

# Unequal edge densities multiply the limiting ratio by (n2/n1)^2.
density_factor = 0.8
high2_thin = march_sheath(boost * J2, density_factor * n_edge)
assert abs(high1["mean"] / high2_thin["mean"]
           / (r ** 4 * density_factor ** 2) - 1) < 1e-3
thin2 = march_sheath(J2, density_factor * n_edge)
ratio_density = marched[0]["mean"] / thin2["mean"]

# Ion-neutral drag with a constant mean free path.
gas_density = (pressure_mtorr * 1e-3 * const.torr
               / (const.k * gas_temperature))
path = 1 / (gas_density * cross_section)
dragged = [march_sheath(J, n_edge, path) for J in (J1, J2)]
ratio_drag = dragged[0]["mean"] / dragged[1]["mean"]
assert ratio_drag < ratio

floating = 0.5 * T * np.log(M / (2 * np.pi * m_e))
ratio_floating = ((marched[0]["mean"] + floating)
                  / (marched[1]["mean"] + floating))
omega_pi = np.sqrt(n_edge * e ** 2 / (eps0 * M))
debye = np.sqrt(eps0 * T / (e * n_edge))

print(f"frequency                         {frequency/1e6:.2f} MHz")
print(f"electron temperature              {T:.1f} eV")
print(f"edge ion density                  {n_edge*1e-6:.1e} cm^-3")
print(f"areas 1, 2                        {area1*1e4:.0f}, {area2*1e4:.0f} cm^2")
print(f"current amplitude                 {current:.2f} A")
print(f"gas pressure                      {pressure_mtorr:.1f} mTorr")
print(f"gas temperature                   {gas_temperature:.0f} K")
print(f"ion-neutral cross section         {cross_section*1e4:.1e} cm^2")
print(f"Bohm speed                        {u_B/1e3:.3f} km/s")
for i, (J, num, der) in enumerate(zip((J1, J2), marched, derived), 1):
    print(f"sheath {i}: current density         {J/10:.3f} mA/cm^2")
    print(f"sheath {i}: H                       {der['H']:.3f}")
    print(f"sheath {i}: length L                {der['L']*1e3:.4f} mm")
    print(f"sheath {i}: thickness               {num['s']*1e3:.3f} mm")
    print(f"sheath {i}: mean voltage, marched   {num['mean']:.2f} V")
    print(f"sheath {i}: mean voltage, formula   {der['mean']:.2f} V")
    print(f"sheath {i}: peak voltage            {num['peak']:.1f} V")
    print(f"sheath {i}: fundamental amplitude   {num['fundamental']:.1f} V")
    transit = 2 * der["L"] / u_B * frequency
    print(f"sheath {i}: ion transit             {transit:.2f} rf periods")
    print(f"sheath {i}: ion/rf current density  {e*n_edge*u_B/J:.4f}")
    print(f"sheath {i}: thickness/free path     {num['s']/path:.3f}")
    print(f"sheath {i}: edge Debye length/s     {debye/num['s']:.4f}")
print(f"mean voltage difference V1-V2     "
      f"{marched[0]['mean']-marched[1]['mean']:.1f} V")
print(f"area ratio A2/A1                  {r:.3f}")
print(f"ideal voltage ratio               {r**4:.4f}")
print(f"finite-voltage ratio              {ratio:.4f}")
print(f"effective exponent                {np.log(ratio)/np.log(r):.3f}")
print(f"exponent at {boost:.0f} times the current   {high_exponent:.5f}")
print(f"Child constant K: march, limit    {child_K:.5f}, {200/243:.5f}")
print(f"capacitive c: march, limit        {capacitive_c:.5f}, {40/27:.5f}")
print(f"density n2/n1 in mismatch case    {density_factor:.2f}")
print(f"voltage ratio with mismatch       {ratio_density:.3f}")
print(f"ion mean free path                {path*1e3:.1f} mm")
print(f"mean voltages with drag           "
      f"{dragged[0]['mean']:.1f}, {dragged[1]['mean']:.1f} V")
print(f"voltage ratio with drag           {ratio_drag:.3f}")
print(f"dc floating drop                  {floating:.2f} V")
print(f"voltage ratio with floating drop  {ratio_floating:.3f}")
print(f"ion plasma frequency/omega        {omega_pi/omega:.3f}")
print("all assertions hold")
```

Output:

```
frequency                         13.56 MHz
electron temperature              3.0 eV
edge ion density                  1.0e+10 cm^-3
areas 1, 2                        300, 450 cm^2
current amplitude                 2.50 A
gas pressure                      1.0 mTorr
gas temperature                   300 K
ion-neutral cross section         1.0e-14 cm^2
Bohm speed                        2.692 km/s
sheath 1: current density         8.333 mA/cm^2
sheath 1: H                       7.155
sheath 1: length L                0.6105 mm
sheath 1: thickness               6.939 mm
sheath 1: mean voltage, marched   476.93 V
sheath 1: mean voltage, formula   476.93 V
sheath 1: peak voltage            1121.8 V
sheath 1: fundamental amplitude   582.6 V
sheath 1: ion transit             6.15 rf periods
sheath 1: ion/rf current density  0.0518
sheath 1: thickness/free path     0.223
sheath 1: edge Debye length/s     0.0186
sheath 2: current density         5.556 mA/cm^2
sheath 2: H                       3.180
sheath 2: length L                0.4070 mm
sheath 2: thickness               2.508 mm
sheath 2: mean voltage, marched   106.70 V
sheath 2: mean voltage, formula   106.70 V
sheath 2: peak voltage            254.9 V
sheath 2: fundamental amplitude   131.7 V
sheath 2: ion transit             4.10 rf periods
sheath 2: ion/rf current density  0.0776
sheath 2: thickness/free path     0.081
sheath 2: edge Debye length/s     0.0513
mean voltage difference V1-V2     370.2 V
area ratio A2/A1                  1.500
ideal voltage ratio               5.0625
finite-voltage ratio              4.4700
effective exponent                3.693
exponent at 30 times the current   3.99959
Child constant K: march, limit    0.82327, 0.82305
capacitive c: march, limit        1.48164, 1.48148
density n2/n1 in mismatch case    0.80
voltage ratio with mismatch       2.987
ion mean free path                31.1 mm
mean voltages with drag           428.5, 102.2 V
voltage ratio with drag           4.192
dc floating drop                  14.04 V
voltage ratio with floating drop  4.067
ion plasma frequency/omega        0.245
all assertions hold
```
